# Additive curvature from several thin films on one thick wafer: verification in Python

```python
"""
Result under test: thin films on one thick wafer bend it by
    curvature = 6 * sum(stress_i * thickness_i) / (M_wafer * h_wafer**2)
at leading order, whatever the order of the films.
stress_i : equi-biaxial film stress with the wafer held flat, tension positive
M        : biaxial modulus E/(1 - nu);  h_wafer : wafer thickness
curvature: positive when the wafer is concave towards its top face
bow      : height of the edge above the centre, curvature * radius**2 / 2
Inside the program all quantities are in SI units unless stated otherwise.
"""
from itertools import permutations
import numpy as np
from scipy.constants import g as gravity
from scipy.integrate import solve_bvp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def laminate(layers, wafer_index=0):
    """Force and moment balance of layers listed from bottom to top.

    Each layer is (thickness, biaxial modulus, held-flat stress).
    Returns midplane strain, curvature and heights above the wafer midplane.
    """
    t, M, s = np.array(layers, dtype=float).T
    z = np.cumsum(t) - t / 2
    z = z - z[wafer_index]
    A, B = np.sum(M * t), np.sum(M * t * z)
    D = np.sum(M * (t * z**2 + t**3 / 12))
    matrix = np.array([[A, -B], [B, -D]])
    load = np.array([-np.sum(s * t), -np.sum(s * t * z)])
    strain, curvature = np.linalg.solve(matrix, load)
    return strain, curvature, z


def finite_element_curvature(layers, poisson):
    """Central curvature of a free elastic disc, radius 40 wafer thicknesses.

    Axisymmetric nine-node elements; no assumption on the strain profile.
    """
    r_edges = np.concatenate([np.arange(0.0, 39.0),
                              np.linspace(38.0, 40.0, 11)[1:]])
    z_edges, material = [0.0], []
    for (t, M, s), nu in zip(layers, poisson):
        parts = 4 if t > 0.5 else 1
        for _ in range(parts):
            z_edges.append(z_edges[-1] + t / parts)
            material.append((M * (1 - nu), nu, s))
    n_r, n_z = len(r_edges) - 1, len(material)
    column = 2 * n_z + 1
    n_dof = 2 * (2 * n_r + 1) * column
    points, weights = np.polynomial.legendre.leggauss(3)

    def shape(x):
        return np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2])

    def slope(x):
        return np.array([x - 0.5, -2 * x, x + 0.5])

    rows, cols, values = [], [], []
    force = np.zeros(n_dof)
    for j in range(n_z):
        E, nu, s = material[j]
        C = np.full((4, 4), nu)
        C[3, :] = 0.0
        C[:, 3] = 0.0
        C[0, 0] = C[1, 1] = C[2, 2] = 1 - nu
        C[3, 3] = (1 - 2 * nu) / 2
        C = C * E / ((1 + nu) * (1 - 2 * nu))
        initial_stress = np.array([s, s, 0.0, 0.0])
        b = (z_edges[j + 1] - z_edges[j]) / 2
        for i in range(n_r):
            a = (r_edges[i + 1] - r_edges[i]) / 2
            nodes = np.array([(2 * i + p) * column + 2 * j + q
                              for p in range(3) for q in range(3)])
            dof = np.column_stack([2 * nodes, 2 * nodes + 1]).ravel()
            K = np.zeros((18, 18))
            f = np.zeros(18)
            for x, wx in zip(points, weights):
                r = r_edges[i] + a * (1 + x)
                for y, wy in zip(points, weights):
                    value = np.outer(shape(x), shape(y)).ravel()
                    d_r = np.outer(slope(x), shape(y)).ravel() / a
                    d_z = np.outer(shape(x), slope(y)).ravel() / b
                    G = np.zeros((4, 18))
                    G[0, 0::2] = d_r
                    G[1, 0::2] = value / r
                    G[2, 1::2] = d_z
                    G[3, 0::2] = d_z
                    G[3, 1::2] = d_r
                    volume = wx * wy * a * b * r
                    K += G.T @ C @ G * volume
                    f -= G.T @ initial_stress * volume
            rows.append(np.repeat(dof, 18))
            cols.append(np.tile(dof, 18))
            values.append(K.ravel())
            force[dof] += f
    stiffness = coo_matrix(
        (np.concatenate(values), (np.concatenate(rows), np.concatenate(cols))),
        shape=(n_dof, n_dof)).tocsc()
    fixed = np.append(2 * np.arange(column), 1)
    free = np.setdiff1d(np.arange(n_dof), fixed)
    u = np.zeros(n_dof)
    u[free] = spsolve(stiffness[free][:, free], force[free])
    node = 20 * column                      # bottom face at r = 10
    return 2 * (u[2 * node + 1] - u[1]) / r_edges[10]**2


def plate(coupling, film_moment, load, nu):
    """Nonlinear circular plate with free edge slope, scaled radius x.

    Surface slope = x*Y and radial membrane force = Q, both scaled.
    Returns edge slope and bow in units of the linear film-only values.
    """
    def rhs(x, v):
        return np.vstack([v[1], coupling * v[2] * v[0] - load,
                          v[3], -v[0]**2 / 2])

    def ends(left, right):
        return np.array([left[1], left[3], right[2],
                         right[1] + (1 + nu) * (right[0] - film_moment)])

    x = np.linspace(0, 1, 41)
    guess = np.vstack([np.ones_like(x), 0 * x, (1 - x**2) / 16, -x / 8])
    solution = solve_bvp(rhs, ends, x, guess, S=np.diag([0., -3., 0., -3.]),
                         tol=1e-8, max_nodes=20000)
    assert solution.success
    p, w = np.polynomial.legendre.leggauss(20)
    p, w = (p + 1) / 2, w / 2
    return solution.sol(1.0)[0], 2 * np.sum(w * p * solution.sol(p)[0])


# Elastic disc against the layered-plate solution, wafer thickness = modulus = 1
wafer_unit = (1.0, 1.0, 0.0)
film_a, film_b = (0.05, 0.5, 2.0), (0.05, 1.5, -1.0)
fe_ab = finite_element_curvature([wafer_unit, film_a, film_b],
                                 [0.28, 0.17, 0.34])
fe_ba = finite_element_curvature([wafer_unit, film_b, film_a],
                                 [0.28, 0.34, 0.17])
lam_ab = laminate([wafer_unit, film_a, film_b])[1]
lam_ba = laminate([wafer_unit, film_b, film_a])[1]
allowed = 0.05 * abs(lam_ab - lam_ba)       # finite radius and edge zone
assert abs(fe_ab - lam_ab) < allowed
assert abs(fe_ba - lam_ba) < allowed

# Example: rough typical values, copper metallization on a 300 mm silicon wafer
h, M_w, nu_w, radius, density = 775e-6, 180e9, 0.28, 0.150, 2330.0
wafer = (h, M_w, 0.0)
films = {"dielectric": (500e-9, 85e9, -150e6),
         "barrier": (20e-9, 280e9, -1500e6),
         "copper": (1000e-9, 190e9, 250e6)}
names = list(films)
stack = [films[n] for n in names]
to_bow = radius**2 / 2 * 1e6                # curvature in 1/m to bow in um


def total_force(layers):
    return sum(t * s for t, M, s in layers)


def additive(layers):
    return 6 * total_force(layers) / (M_w * h**2)


def lever_sum(layers):
    """Sum of stress * thickness * midplane height above the wafer surface."""
    base, result = 0.0, 0.0
    for t, M, s in layers:
        result += s * t * (base + t / 2)
        base += t
    return result


def stiffness_ratio(layers):
    return sum(t * M for t, M, s in layers) / (M_w * h)


kappa = additive(stack)
kappa_full = laminate([wafer] + stack)[1]

# Additive law and its first correction, all orders, two film scales
order_bows = {}
for order in permutations(names):
    for scale in (1.0, 0.1):
        layers = [(films[n][0] * scale,) + films[n][1:] for n in order]
        ratio = laminate([wafer] + layers)[1] / additive(layers)
        first = (-4 * stiffness_ratio(layers)
                 + 2 * lever_sum(layers) / (h * total_force(layers)))
        thin = sum(layer[0] for layer in layers) / h
        assert abs(ratio - 1) < 6 * thin
        assert abs(ratio - 1 - first) < 30 * thin**2
        if scale == 1.0:
            order_bows[order] = ratio * additive(layers) * to_bow
lowest = min(order_bows, key=order_bows.get)
highest = max(order_bows, key=order_bows.get)
spread = order_bows[highest] - order_bows[lowest]

# Exchange of two neighbouring films
d, b, c = stack
swap_full = (laminate([wafer, b, d, c])[1] - laminate([wafer, b, c, d])[1])
swap_formula = 12 * d[0] * c[0] * (c[2] - d[2]) / (M_w * h**3)
assert abs(swap_full / swap_formula - 1) < 0.03

# Deposition one by one, each film arriving in one piece and then relaxing:
# only the newest film brings a new stress
increments = []
for k in range(len(stack)):
    earlier = [(t, M, 0.0) for t, M, s in stack[:k]]
    e0, step, z = laminate([wafer] + earlier + [stack[k]])
    assert abs(step / additive([stack[k]]) - 1) < 0.01
    increments.append(step)
shift_full = d[1] * (e0 - step * z[1])      # dielectric, when copper is added
shift_formula = -4 * d[1] * c[0] * c[2] / (M_w * h)
assert abs(shift_full / shift_formula - 1) < 0.02

# Dielectric moved to the back face: its contribution changes sign
back_full = laminate([d, wafer, b, c], wafer_index=1)[1]
back_formula = additive([b, c]) - additive([d])
assert abs(back_full / back_formula - 1) < 0.015

# Dielectric stress tuned so that the stress-thickness products cancel
balance_stress = -total_force([b, c]) / d[0]
balanced = [(d[0], d[1], balance_stress), b, c]
residual_full = laminate([wafer] + balanced)[1]
residual_formula = 12 * lever_sum(balanced) / (M_w * h**3)
assert abs(residual_full / residual_formula - 1) < 0.03

# Large deflection and self-weight on an edge ring, films facing up
plate_stiffness = M_w * (1 - nu_w) * h**3 / (12 * (1 - nu_w**2))
coupling = 12 * (1 - nu_w**2) * kappa**2 * radius**4 / h**2
edge_slope, bow_ratio = plate(coupling, 1.0, 0.0, nu_w)
slope_loss = (1 - nu_w) * (kappa * radius**2 / (4 * h))**2
assert abs((1 - edge_slope) / slope_loss - 1) < 0.05
weight = density * gravity * h
load = weight * radius**2 / (2 * plate_stiffness * kappa)
sag_formula = (weight * radius**4 * (5 + nu_w)
               / (64 * plate_stiffness * (1 + nu_w)) * 1e6)
sag_linear = plate(0.0, 0.0, load, nu_w)[1] * kappa * to_bow
assert abs(sag_linear / sag_formula - 1) < 1e-5
sag = plate(coupling, 0.0, load, nu_w)[1]
both = plate(coupling, 1.0, load, nu_w)[1]

# Warming by 10 K, copper-silicon expansion mismatch, elastic response
mismatch, warming = 14e-6, 10.0
copper_change = -c[1] * mismatch * warming
warm = [d, b, (c[0], c[1], c[2] + copper_change)]
warm_change = (laminate([wafer] + warm)[1] - kappa_full) * to_bow

print("ELASTIC DISC TEST (wafer thickness = modulus = 1)")
for label, film in (("a", film_a), ("b", film_b)):
    print(f"film {label}: thickness {film[0]}, modulus {film[1]}, "
          f"stress {film[2]}")
print(f"a below b: finite elements {fe_ab:.4f}, layered plate {lam_ab:.4f}")
print(f"b below a: finite elements {fe_ba:.4f}, layered plate {lam_ba:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"wafer thickness {h*1e6:.0f} um, radius {radius*1e3:.0f} mm")
print(f"wafer biaxial modulus {M_w/1e9:.0f} GPa, Poisson ratio {nu_w}")
print(f"wafer density {density:.0f} kg/m3")
for n in names:
    t, M, s = films[n]
    print(f"{n}: {t*1e9:.0f} nm, {M/1e9:.0f} GPa, {s/1e6:.0f} MPa")
print("ADDITIVE LAW")
for n, step in zip(names, increments):
    print(f"{n}: stress*thickness {total_force([films[n]]):.1f} N/m, "
          f"bow {additive([films[n]])*to_bow:.2f} um")
    print(f"  bow added in deposition, full balance {step*to_bow:.2f} um")
print(f"sum of stress*thickness {total_force(stack):.1f} N/m")
print(f"curvature {kappa:.5f} 1/m, radius of curvature {1/kappa:.1f} m")
print(f"bow, additive law {kappa*to_bow:.2f} um")
print(f"bow, full balance {kappa_full*to_bow:.2f} um")
print(f"finite-thickness change {100*(kappa_full/kappa-1):.3f} %")
print(f"film/wafer stiffness ratio mu {stiffness_ratio(stack):.3e}")
print("STACKING ORDER (listed from the wafer upwards)")
print(f"lowest bow {order_bows[lowest]:.2f} um: {', '.join(lowest)}")
print(f"highest bow {order_bows[highest]:.2f} um: {', '.join(highest)}")
print(f"spread {spread:.3f} um = {100*spread/(kappa*to_bow):.2f} % of bow")
print(f"dielectric-copper exchange: full {swap_full*to_bow:.3f} um, "
      f"formula {swap_formula*to_bow:.3f} um")
print("OTHER CASES")
print(f"dielectric stress shift from copper: full {shift_full/1e6:.3f} MPa, "
      f"formula {shift_formula/1e6:.3f} MPa")
print(f"dielectric on back face: full {back_full*to_bow:.2f} um, "
      f"additive {back_formula*to_bow:.2f} um")
print(f"balancing dielectric stress {balance_stress/1e6:.0f} MPa")
print(f"balanced stack bow: full {residual_full*to_bow:.3f} um, "
      f"formula {residual_formula*to_bow:.3f} um")
print("NEGLECTED EFFECTS")
print(f"large deflection, edge slope: plate {100*(edge_slope-1):.3f} %, "
      f"formula {-100*slope_loss:.3f} %")
print(f"large deflection, bow {100*(bow_ratio-1):.3f} %")
print(f"self-weight sag on edge ring, linear {sag_formula:.1f} um")
print(f"self-weight sag, nonlinear {sag*kappa*to_bow:.1f} um")
print(f"film bow on sagging face-up wafer {(both-sag)*kappa*to_bow:.2f} um")
print(f"  change from additive law {100*(both-sag-1):.2f} %")
print(f"expansion mismatch {mismatch*1e6:.0f} ppm/K, warming {warming:.0f} K")
print(f"copper stress change {copper_change/1e6:.1f} MPa")
print(f"bow change on warming {warm_change:.2f} um")
print("finished without a failed check")
```

It prints:

```
ELASTIC DISC TEST (wafer thickness = modulus = 1)
film a: thickness 0.05, modulus 0.5, stress 2.0
film b: thickness 0.05, modulus 1.5, stress -1.0
a below b: finite elements 0.1890, layered plate 0.1889
b below a: finite elements 0.2628, layered plate 0.2627
EXAMPLE INPUTS (rough typical values)
wafer thickness 775 um, radius 150 mm
wafer biaxial modulus 180 GPa, Poisson ratio 0.28
wafer density 2330 kg/m3
dielectric: 500 nm, 85 GPa, -150 MPa
barrier: 20 nm, 280 GPa, -1500 MPa
copper: 1000 nm, 190 GPa, 250 MPa
ADDITIVE LAW
dielectric: stress*thickness -75.0 N/m, bow -46.83 um
  bow added in deposition, full balance -46.80 um
barrier: stress*thickness -30.0 N/m, bow -18.73 um
  bow added in deposition, full balance -18.73 um
copper: stress*thickness 250.0 N/m, bow 156.09 um
  bow added in deposition, full balance 155.43 um
sum of stress*thickness 145.0 N/m
curvature 0.00805 1/m, radius of curvature 124.3 m
bow, additive law 90.53 um
bow, full balance 90.27 um
finite-thickness change -0.290 %
film/wafer stiffness ratio mu 1.707e-03
STACKING ORDER (listed from the wafer upwards)
lowest bow 89.89 um: copper, dielectric, barrier
highest bow 90.29 um: barrier, dielectric, copper
spread 0.398 um = 0.44 % of bow
dielectric-copper exchange: full 0.320 um, formula 0.322 um
OTHER CASES
dielectric stress shift from copper: full -0.607 MPa, formula -0.609 MPa
dielectric on back face: full 183.38 um, additive 184.18 um
balancing dielectric stress -440 MPa
balanced stack bow: full 0.296 um, formula 0.298 um
NEGLECTED EFFECTS
large deflection, edge slope: plate -0.243 %, formula -0.246 %
large deflection, bow -0.372 %
self-weight sag on edge ring, linear 105.9 um
self-weight sag, nonlinear 105.4 um
film bow on sagging face-up wafer 87.70 um
  change from additive law -3.12 %
expansion mismatch 14 ppm/K, warming 10 K
copper stress change -26.6 MPa
bow change on warming -16.54 um
finished without a failed check
```
